# Steady-state Monte Carlo estimators and the role of self-scattering: a program that tests the result

```python
"""
Steady-state Monte Carlo estimators for a carrier in a constant force.

Result under test: if events are recorded at total rate W(state), the plain
mean of A just before the events tends to <W A>/<W>, where <> is the true
steady-state average. It equals <A> for every A only if W is constant.
Real events alone have W = lambda; adding self-scattering up to a constant
Gamma removes the bias. Time averages over flights are always correct, and
flight energy change / (force * time) is the same velocity average.

Symbols: velocity v along the force, energy e, real scattering rate lambda,
constant total rate Gamma. Units: meV, ps, nm; 1 nm/ps = 1 km/s.
The carrier is pushed along +x. All scattering is isotropic.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, trapezoid

MASS_RATIO = 0.3
FIELD = 1.0e6              # V/m
TEMPERATURE = 77.0         # K
PHONON = 50.0              # meV
ACOUSTIC = 1.0             # 1/ps, elastic rate at energy = PHONON
OPTICAL = 20.0             # 1/ps, optical coupling
CEILING = 400.0            # meV, energy at which Gamma equals lambda

MASS = MASS_RATIO * const.m_e / (const.e * 1e-9)   # meV ps^2 / nm^2
HALF_MASS = MASS / 2
FORCE = FIELD * 1e-6                               # meV / nm
ACCEL = FORCE / MASS                               # nm / ps^2
THERMAL = const.k * TEMPERATURE / const.e * 1e3    # meV
OCCUPATION = 1 / np.expm1(PHONON / THERMAL)


def rates(energy):
    """Acoustic, absorption and emission rates in 1/ps."""
    x = energy / PHONON
    return (ACOUSTIC * np.sqrt(x),
            OPTICAL * OCCUPATION * np.sqrt(x + 1),
            OPTICAL * (OCCUPATION + 1) * np.sqrt(np.maximum(x - 1, 0)))


GAMMA = float(sum(rates(CEILING)))
LOW_GAMMA = float(sum(rates(PHONON)))


def stepped_rate(energy):
    """A total rate that includes self-scattering but is not constant."""
    return np.where(energy < PHONON, LOW_GAMMA, GAMMA)


def reference(step):
    """Deterministic steady state from the after-scattering energy equation.

    Flights use the real rate only: no random numbers, no self-scattering.
    """
    nodes = np.arange(0, CEILING + step / 2, step)
    size = len(nodes)
    cosines, weights = np.polynomial.legendre.leggauss(24)
    weights = weights / 2
    times = np.linspace(0, 1.6, 801)
    time_weights = np.full(times.size, times[1])
    time_weights[[0, -1]] /= 2
    kernel = np.zeros((size, size))
    moments = []
    for i, start in enumerate(nodes):
        speed = np.sqrt(start / HALF_MASS)
        v = speed * cosines[:, None] + ACCEL * times
        across = speed**2 * (1 - cosines**2)
        energy = HALF_MASS * (v**2 + across[:, None])
        acoustic, absorb, emit = rates(energy)
        total = acoustic + absorb + emit
        survival = np.exp(-cumulative_trapezoid(total, times, axis=1,
                                                initial=0))
        dwell = weights[:, None] * survival * time_weights
        for rate, shift in ((acoustic, 0), (absorb, PHONON),
                            (emit, -PHONON)):
            place = np.clip((energy + shift) / step, 0, size - 1.001)
            low = place.astype(int)
            part = place - low
            amount = dwell * rate
            kernel[i] += np.bincount(low.ravel(),
                                     (amount * (1 - part)).ravel(), size)
            kernel[i] += np.bincount(low.ravel() + 1,
                                     (amount * part).ravel(), size)
        cap = stepped_rate(energy)
        quantities = (np.ones_like(v), v, v**2, energy, total, total * v,
                      total * energy, cap, cap * v, cap * energy,
                      emit - absorb)
        moments.append([np.sum(dwell * q) for q in quantities])
    assert np.max(np.abs(kernel.sum(axis=1) - 1)) < 3e-3
    after = np.full(size, 1 / size)
    for _ in range(400):
        after = after @ kernel
        after /= after.sum()
    result = after @ np.array(moments)
    names = ("one", "v", "v2", "e", "rate", "rate_v", "rate_e",
             "cap", "cap_v", "cap_e", "net_emission")
    return dict(zip(names, result / result[0]))


coarse = reference(4.0)
ref = reference(2.0)
for key in ("v", "e", "rate"):
    assert abs(coarse[key] / ref[key] - 1) < 5e-3
# Momentum and power balance of the deterministic solution.
assert abs(ref["rate_v"] / ACCEL - 1) < 3e-3
power_in = FORCE * ref["v"]
power_out = PHONON * ref["net_emission"]
assert abs(power_out / power_in - 1) < 5e-3

# One flight with a varying rate: integral of e against e/lambda at its end.
flight_times = np.linspace(0, 1.8, 40001)
flight_start = 40.0
flight_cosine = -0.8
flight_speed = np.sqrt(flight_start / HALF_MASS)
flight_v = flight_speed * flight_cosine + ACCEL * flight_times
flight_e = HALF_MASS * (flight_v**2
                        + flight_speed**2 * (1 - flight_cosine**2))
flight_rate = sum(rates(flight_e))
end_density = flight_rate * np.exp(
    -cumulative_trapezoid(flight_rate, flight_times, initial=0))
integral_e = cumulative_trapezoid(flight_e, flight_times, initial=0)
point_e = flight_e / flight_rate


def end_mean(values):
    return trapezoid(end_density * values, flight_times)


mean_integral, mean_point = end_mean(integral_e), end_mean(point_e)
square_gap = end_mean((integral_e - point_e)**2)
square_point = end_mean(point_e**2)
assert abs(end_mean(1.0) - 1) < 1e-4
assert abs(mean_integral / mean_point - 1) < 1e-3
assert abs(square_gap / square_point - 1) < 1e-3

# Energy change over force in a nonparabolic band e(1 + alpha e) = p^2/2m.
ALPHA = 5e-4               # 1/meV
P_START, P_ACROSS, DURATION = -0.1, 0.2, 1.0


def band_energy(px):
    p2 = px**2 + P_ACROSS**2
    return (np.sqrt(1 + 2 * ALPHA * p2 / MASS) - 1) / (2 * ALPHA)


def band_velocity(px):
    return px / (MASS * (1 + 2 * ALPHA * band_energy(px)))


P_END = P_START + FORCE * DURATION
path_quad = quad(lambda t: band_velocity(P_START + FORCE * t),
                 0, DURATION)[0]
path_energy = (band_energy(P_END) - band_energy(P_START)) / FORCE
path_ends = DURATION * (band_velocity(P_START) + band_velocity(P_END)) / 2
assert abs(path_quad / path_energy - 1) < 1e-8
assert abs(path_ends / path_energy - 1) > 1e-3

# Monte Carlo with constant Gamma; all estimators see the same trajectories.
WALKERS, WARMUP, EVENTS = 20000, 500, 1500
rng = np.random.default_rng(12345)
thermal_speed = np.sqrt(THERMAL / MASS)
vx = thermal_speed * rng.standard_normal(WALKERS)
across2 = 2 * thermal_speed**2 * rng.standard_exponential(WALKERS)
labels = ("time", "all", "real", "weighted", "stepped")
tally = {name: np.zeros((3, WALKERS)) for name in labels}
energy_path = np.zeros(WALKERS)
highest_energy = 0.0


def record(name, weight, v, energy):
    tally[name][0] += weight * v
    tally[name][1] += weight * energy
    tally[name][2] += weight


for event in range(WARMUP + EVENTS):
    duration = rng.standard_exponential(WALKERS) / GAMMA
    v_end = vx + ACCEL * duration
    e_start = HALF_MASS * (vx**2 + across2)
    e_end = HALF_MASS * (v_end**2 + across2)
    acoustic, absorb, emit = rates(e_end)
    total = acoustic + absorb + emit
    # Energy is convex in time, so its maximum lies at a flight end.
    top = max(e_start.max(), e_end.max())
    assert top <= CEILING
    pick = GAMMA * rng.random(WALKERS)
    real = pick < total
    if event >= WARMUP:
        highest_energy = max(highest_energy, top)
        mean_e = (e_start + e_end) / 2 - HALF_MASS * (ACCEL * duration)**2 / 6
        record("time", duration, (vx + v_end) / 2, mean_e)
        energy_path += (e_end - e_start) / FORCE
        record("all", 1.0, v_end, e_end)
        record("real", real, v_end, e_end)
        record("weighted", real / total, v_end, e_end)
        # Thinning leaves events at the stepped total rate.
        record("stepped", pick < stepped_rate(e_end), v_end, e_end)
    vx = v_end
    hit = np.flatnonzero(real)
    choice = pick[hit]
    first = acoustic[hit]
    second = first + absorb[hit]
    change = np.where(choice < first, 0.0,
                      np.where(choice < second, PHONON, -PHONON))
    speed2 = np.maximum(e_end[hit] + change, 0) / HALF_MASS
    cosine = rng.uniform(-1, 1, hit.size)
    vx[hit] = np.sqrt(speed2) * cosine
    across2[hit] = speed2 * (1 - cosine**2)


def ratio(numerator, denominator):
    """Ratio of sums and its standard error from independent walkers."""
    value = numerator.sum() / denominator.sum()
    spread = numerator - value * denominator
    return value, np.sqrt(np.sum(spread**2)) / denominator.sum()


velocity = {n: ratio(tally[n][0], tally[n][2]) for n in labels}
energy_mean = {n: ratio(tally[n][1], tally[n][2]) for n in labels}
velocity_field = ratio(energy_path, tally["time"][2])
assert abs(velocity_field[0] / velocity["time"][0] - 1) < 1e-9

limit_v = {"time": ref["v"], "all": ref["v"], "weighted": ref["v"],
           "real": ref["rate_v"] / ref["rate"],
           "stepped": ref["cap_v"] / ref["cap"]}
limit_e = {"time": ref["e"], "all": ref["e"], "weighted": ref["e"],
           "real": ref["rate_e"] / ref["rate"],
           "stepped": ref["cap_e"] / ref["cap"]}
# One percent covers sampling noise and the reference grid.
for name in labels:
    assert abs(velocity[name][0] / limit_v[name] - 1) < 0.01, name
    assert abs(energy_mean[name][0] / limit_e[name] - 1) < 0.01, name
for name in ("real", "stepped"):
    for result in (velocity, energy_mean):
        gap = abs(result[name][0] - result["time"][0])
        noise = np.hypot(result[name][1], result["time"][1])
        assert gap > 20 * noise

# Gap between the event average and the time average, walker by walker.
v_std = np.sqrt(ref["v2"] - ref["v"]**2)
walker_gap = (tally["all"][0] / tally["all"][2]
              - tally["time"][0] / tally["time"][2])
gap_measured = np.sqrt(np.mean(walker_gap**2))
gap_predicted = v_std / np.sqrt(EVENTS)
assert abs(gap_measured / gap_predicted - 1) < 0.03
total_events = WALKERS * EVENTS
assert (abs(velocity["all"][0] - velocity["time"][0])
        < 5 * v_std / np.sqrt(total_events))

real_events = tally["real"][2].sum()
total_time = tally["time"][2].sum()
real_flight = total_time / real_events
assert abs(real_flight * ref["rate"] - 1) < 0.01


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("effective mass", MASS_RATIO, "m_e")
show("field", FIELD / 1e5, "kV/cm")
show("force", FORCE, "meV/nm")
show("acceleration", ACCEL, "nm/ps^2")
show("lattice temperature", TEMPERATURE, "K")
show("phonon energy", PHONON, "meV")
show("phonon occupation", OCCUPATION, "", 4)
show("acoustic rate constant", ACOUSTIC, "1/ps")
show("optical rate constant", OPTICAL, "1/ps")
show("Gamma", GAMMA, "1/ps")
show("lower step of stepped rate", LOW_GAMMA, "1/ps")
show("energy ceiling for Gamma", CEILING, "meV")
show("highest sampled energy", highest_energy, "meV", 4)
print(f"walkers: {WALKERS}; recorded events each: {EVENTS}")
print(f"warm-up events each: {WARMUP}; all recorded: {total_events}")
print(f"real events: {int(real_events)}")
show("self-scattering share", 100 * (1 - real_events / total_events),
     "%", 4)
show("total simulated time", total_time, "ps")
show("mean real flight time", real_flight, "ps", 4)
show("acceleration * mean real flight time", ACCEL * real_flight, "km/s")
print("deterministic reference")
show("  drift velocity", ref["v"], "km/s")
show("  mean energy", ref["e"], "meV")
show("  mean real rate", ref["rate"], "1/ps", 4)
show("  mean of rate * velocity", ref["rate_v"], "nm/ps^2")
show("  power from field", power_in, "meV/ps")
show("  power to phonons", power_out, "meV/ps")
show("  velocity change, 4 to 2 meV grid",
     100 * (ref["v"] / coarse["v"] - 1), "%", 2)
print("velocity: estimate +- standard error | predicted limit (km/s)")
for name in labels:
    value, error = velocity[name]
    print(f"  {name}: {value:.2f} +- {error:.2f} | {limit_v[name]:.2f}")
print(f"  energy change: {velocity_field[0]:.2f}"
      f" +- {velocity_field[1]:.2f} | {ref['v']:.2f}")
print("energy: estimate +- standard error | predicted limit (meV)")
for name in labels:
    value, error = energy_mean[name]
    print(f"  {name}: {value:.2f} +- {error:.2f} | {limit_e[name]:.2f}")
for name in ("real", "stepped"):
    bias_v = 100 * (velocity[name][0] / velocity["time"][0] - 1)
    bias_e = 100 * (energy_mean[name][0] / energy_mean["time"][0] - 1)
    print(f"bias, {name}: velocity {bias_v:.1f} %, energy {bias_e:.1f} %")
show("drift velocity, time average", velocity["time"][0] / 100,
     "x 10^7 cm/s", 4)
show("velocity standard deviation", v_std, "km/s", 4)
print(f"rms gap all-time per walker: {gap_measured:.3f} km/s,"
      f" predicted {gap_predicted:.3f} km/s")
print(f"one flight from {flight_start:g} meV, cosine {flight_cosine:g}:")
print(f"  mean integral of e {mean_integral:.4f},"
      f" mean e/lambda {mean_point:.4f} meV ps")
print(f"  mean square gap {square_gap:.2f},"
      f" mean square e/lambda {square_point:.2f} (meV ps)^2")
print(f"nonparabolic flight, alpha {ALPHA * 1e3:g} 1/eV, {DURATION:g} ps:")
print(f"  start momentum: along {P_START:g}, across {P_ACROSS:g} meV ps/nm")
print(f"  path: quadrature {path_quad:.3f}, energy {path_energy:.3f},"
      f" endpoints {path_ends:.3f} nm")
print("done: every assertion held")
```

Running it gives:

```
effective mass: 0.3 m_e
field: 10 kV/cm
force: 1 meV/nm
acceleration: 586.27 nm/ps^2
lattice temperature: 77 K
phonon energy: 50 meV
phonon occupation: 0.0005341
acoustic rate constant: 1 1/ps
optical rate constant: 20 1/ps
Gamma: 55.804 1/ps
lower step of stepped rate: 1.0151 1/ps
energy ceiling for Gamma: 400 meV
highest sampled energy: 244.6 meV
walkers: 20000; recorded events each: 1500
warm-up events each: 500; all recorded: 30000000
real events: 1555051
self-scattering share: 94.82 %
total simulated time: 5.3773e+05 ps
mean real flight time: 0.3458 ps
acceleration * mean real flight time: 202.73 km/s
deterministic reference
  drift velocity: 105.04 km/s
  mean energy: 33.037 meV
  mean real rate: 2.892 1/ps
  mean of rate * velocity: 586.26 nm/ps^2
  power from field: 105.04 meV/ps
  power to phonons: 105.04 meV/ps
  velocity change, 4 to 2 meV grid: -0.038 %
velocity: estimate +- standard error | predicted limit (km/s)
  time: 105.04 +- 0.05 | 105.04
  all: 105.04 +- 0.05 | 105.04
  real: 202.81 +- 0.08 | 202.69
  weighted: 105.36 +- 0.15 | 105.04
  stepped: 203.49 +- 0.08 | 203.54
  energy change: 105.04 +- 0.05 | 105.04
energy: estimate +- standard error | predicted limit (meV)
  time: 33.06 +- 0.01 | 33.04
  all: 33.06 +- 0.01 | 33.04
  real: 63.96 +- 0.02 | 63.94
  weighted: 33.07 +- 0.03 | 33.04
  stepped: 62.97 +- 0.01 | 62.96
bias, real: velocity 93.1 %, energy 93.5 %
bias, stepped: velocity 93.7 %, energy 90.5 %
drift velocity, time average: 1.05 x 10^7 cm/s
velocity standard deviation: 107.3 km/s
rms gap all-time per walker: 2.764 km/s, predicted 2.772 km/s
one flight from 40 meV, cosine -0.8:
  mean integral of e 16.4474, mean e/lambda 16.4474 meV ps
  mean square gap 483.59, mean square e/lambda 483.59 (meV ps)^2
nonparabolic flight, alpha 0.5 1/eV, 1 ps:
  start momentum: along -0.1, across 0.2 meV ps/nm
  path: quadrature 209.513, energy 209.513, endpoints 186.637 nm
done: every assertion held
```
